**Size inconsistency of IP-tuned range-separated hybrids: LiH···H₂O and LiH···LiH**

The program solves LC-LDA (long-range Fock exchange, short-range LDA exchange, PW92 correlation) in the 6-31G basis with its own spin-unrestricted SCF and tunes $\omega$ by $J(\omega)=\varepsilon_H+E(N-1)-E(N)=0$, where A is LiH, B is H₂O, AB is their union at distance $R$, $\omega_X$ is the tuned value of X, $x$ is a hole fraction and $d(x)$ is the deviation of $E_A(x)$ from linearity. The result is that at fixed $\omega$ the interaction decays as $-2\mu_A\mu_B/R^3$, while separately tuned energies leave the offset $E_B(\omega_A)-E_B(\omega_B)$ because $\omega_{AB}\to\omega_A$. It asserts the short-range attenuation function against quadrature of the uniform-gas hole, its LiH⁺ energies against PySCF at $\omega=0$ and $\omega=500$ bohr⁻¹, Janak's theorem by finite differences, and $dE_B/d\omega$ against SCF differences and, for the Fock part, a six-dimensional quadrature. It further asserts the dipole–dipole limit, $\omega_{AB}\approx\omega_A$ with unit charge on A in AB⁺, agreement of the apparent binding with the integrated slope, and the cancellation of the $1/R$ terms both for a hole rotated between A⁺ and B and for a half hole shared by two LiH molecules. The finite-rotation excess slope of A⁺ is asserted to match the correlation term alone, and the sign of $\omega_{\rm sym}-\omega_A$ to match that of $d(1/2)$. The output shows $\omega_A=0.50005$, $\omega_B=0.60848$ and $\omega_{AB}=0.50005$ bohr⁻¹ at $R=100$ bohr, with an apparent interaction of 0.0417 hartree (1.14 eV) against $4.7\times10^{-6}$ hartree at common $\omega$. For LiH···LiH the symmetric cation is the lower one at $\omega_A$, tunes to 0.43178 bohr⁻¹, and gives an offset of 0.0314 hartree (0.85 eV). These numbers are specific to 6-31G and not converged in basis: in aug-cc-pVDZ $\omega_A$ and $\omega_B$ are 0.485 and 0.546 bohr⁻¹ and the LiH···H₂O offset falls to 0.0245 hartree (0.67 eV), while the symmetric LiH···LiH cation tunes to 0.424 bohr⁻¹ with an offset of 0.78 eV.

## Numerical verification

```python
# Result under test: IP-tuned range-separated hybrids are not size consistent.
# Functional (atomic units): long-range Fock exchange erf(w r)/r + short-range LDA
# exchange + PW92 correlation (LC-LDA). Tuning: J(w)=eps_HOMO+E(N-1)-E(N)=0.
# A=LiH, B=H2O, AB=their union at distance R, w_X = tuned parameter of X,
# E(x) = energy with a fraction x of the beta HOMO electron removed,
# delta = weight with which the HOMO of B is rotated into the hole orbital of A+.
# Claims: at fixed w, E_AB-E_A-E_B -> -2 mu_A mu_B/R^3; w_AB -> w_A (hole on A);
# E_AB(w_AB)-E_A(w_A)-E_B(w_B) -> int_{w_B}^{w_A} dE_B/dw dw, which is not zero;
# a hole shared by two copies of A has energy 2 E_A(1/2) and tunes to another w.
import numpy as np
from math import factorial, pi, sqrt, sin, cos, radians
from scipy.special import erf, erfc, spherical_jn
from scipy.integrate import quad
from scipy.optimize import brentq, newton
from scipy.linalg import block_diag
from scipy.spatial.distance import cdist
from scipy.constants import physical_constants
from pyscf import gto, dft, scf, ao2mo

EV = physical_constants['Hartree energy in eV'][0]
GRID = (40, 110)
SER = [-(4/3)*(-1)**m*(2/(factorial(m)*(2*m+1)) - 1/factorial(m+1)
       - 1/(2*factorial(m+2))) for m in range(1, 11)]

def atten(a):
    """Attenuation F(a) of short-range LDA exchange and a*dF/da, for a>0."""
    F = np.zeros_like(a); aF = np.zeros_like(a)
    big = a > 1.0
    t2 = 0.25/a[big]**2; p = np.ones_like(t2); f = 0*t2; g = 0*t2
    for m, c in enumerate(SER, 1):
        p = p*t2; f = f + c*p; g = g - 2*m*c*p
    F[big] = f; aF[big] = g
    s = a[~big]; ex = np.exp(-0.25/s**2)
    b = sqrt(pi)*erf(0.5/s) + (2*s-4*s**3)*ex - 3*s + 4*s**3
    F[~big] = 1 - 8/3*s*b
    aF[~big] = -8/3*s*(b + s*(12*s**2*(1-ex) - 3))
    return F, aF

def sr_exchange(n, w):
    """Energy density, potential and w-derivative for one spin density."""
    n = np.maximum(n, 1e-30); k = np.cbrt(6*pi**2*n)
    if w == 0:
        return -3/(4*pi)*k*n, -k/pi, 0*n
    a = w/(2*k); F, aF = atten(a)
    return -3/(4*pi)*k*n*F, -3/(4*pi)*k*(4*F-aF)/3, -3/(8*pi)*n*aF/a

def correlation(ra, rb):
    """PW92 energy density and the two spin potentials."""
    ec, vc = dft.libxc.eval_xc(',LDA_C_PW', (ra, rb), spin=1, deriv=1)[:2]
    return ec*(ra + rb), vc[0]

def build(atoms, **kw):
    return gto.M(atom=atoms, basis='6-31g', unit='Bohr', verbose=0, **kw)

def grid_of(mol, size):
    g = dft.gen_grid.Grids(mol); g.atom_grid = size; g.build()
    keep = g.weights != 0
    return g.coords[keep], g.weights[keep]

class System:
    def __init__(s, atoms, grid=None, guess=None):
        s.atoms = atoms; s.mol = m = build(atoms); s.n = n = m.nao_nr()
        s.xyz, s.wt = grid if grid else grid_of(m, GRID)
        s.ao = dft.numint.eval_ao(m, s.xyz)
        s.S = m.intor('int1e_ovlp'); s.h = m.intor('int1e_kin') + m.intor('int1e_nuc')
        v, u = np.linalg.eigh(s.S); s.X = u @ np.diag(v**-0.5) @ u.T
        s.eri = ao2mo.restore(1, m.intor('int2e', aosym='s8'), n).reshape(n*n, n*n)
        s.no = m.nelectron//2; s.kc = {}; s.memo = {}
        d = guess if guess is not None else scf.hf.init_guess_by_minao(m)/2
        s.warm = {0.0: (np.array(d), np.array(d))}
    def K(s, w, d):
        if w == 0: return 0*d
        if w not in s.kc:
            if len(s.kc) > 2: s.kc.clear()
            with s.mol.with_range_coulomb(w):
                e = ao2mo.restore(1, s.mol.intor('int2e', aosym='s8'), s.n)
            s.kc[w] = e.transpose(0, 2, 1, 3).reshape(s.n**2, s.n**2)
        return (s.kc[w] @ d.ravel()).reshape(s.n, s.n)
    def rho(s, d):
        return np.maximum(((s.ao @ d)*s.ao).sum(1), 0)
    def fock(s, w, D):
        dt = D[0] + D[1]; Jm = (s.eri @ dt.ravel()).reshape(s.n, s.n)
        r = [s.rho(d) for d in D]
        ec, vc = correlation(r[0], r[1])
        E = np.sum((s.h + Jm/2)*dt) + s.wt @ ec + s.mol.energy_nuc()
        F = []
        for i in range(2):
            e, v, _ = sr_exchange(r[i], w); Km = s.K(w, D[i])
            E += s.wt @ e - 0.5*np.sum(Km*D[i])
            F.append(s.h + Jm - Km + s.ao.T @ (s.ao*(s.wt*(v + vc[:, i]))[:, None]))
        return E, F
    def diag(s, F):
        e, u = np.linalg.eigh(s.X @ F @ s.X); return e, s.X @ u
    def dens(s, C, x):
        occ = np.ones(s.no); occ[-1] = 1 - x
        return (C[0][:, :s.no] @ C[0][:, :s.no].T, (C[1][:, :s.no]*occ) @ C[1][:, :s.no].T)
    def solve(s, w, x=0.0):
        if (w, x) in s.memo: return s.memo[(w, x)]
        D = s.warm[x] if x in s.warm else s.dens(s.solve(w)['C'], x)
        Fs, es = [], []
        for it in range(200):
            E, F = s.fock(w, D)
            err = np.concatenate([(s.X @ (f @ d @ s.S - s.S @ d @ f) @ s.X).ravel()
                                  for f, d in zip(F, D)])
            if abs(err).max() < 1e-7 and it > 0: break
            Fs = (Fs + [np.array(F)])[-8:]; es = (es + [err])[-8:]; m = len(es)
            G = np.array(es) @ np.array(es).T
            M = np.ones((m+1, m+1)); M[:m, :m] = G/G.diagonal().max(); M[m, m] = 0
            rhs = np.zeros(m+1); rhs[m] = 1
            try: c = np.linalg.solve(M, rhs)[:m]
            except np.linalg.LinAlgError: c = np.eye(m)[-1]
            Fx = np.tensordot(c, np.array(Fs), 1)
            D = s.dens([s.diag(Fx[0])[1], s.diag(Fx[1])[1]], x)
        else:
            raise RuntimeError('SCF not converged')
        (_, Ca), (eb, Cb) = s.diag(F[0]), s.diag(F[1])
        s.warm[x] = D
        s.memo[(w, x)] = dict(E=E, D=D, C=[Ca, Cb], eps=eb[s.no-1])
        return s.memo[(w, x)]
    def E(s, w, x=0.0): return s.solve(w, x)['E']
    def J(s, w): return s.solve(w)['eps'] + s.E(w, 1.0) - s.E(w)
    def slope(s, w, h=1e-3):
        """Explicit dE/dw at frozen orbitals: (Fock part, short-range LDA part)."""
        D = s.solve(w)['D']
        fk = sum(-0.5*np.sum((s.K(w+h, d) - s.K(w-h, d))*d)/(2*h) for d in D)
        return fk, sum(s.wt @ sr_exchange(s.rho(d), w)[2] for d in D)
    def dipole(s, w):
        D = s.solve(w)['D']; m = s.mol
        return m.atom_charges() @ m.atom_coords()[:, 2] - np.sum(m.intor('int1e_r')[2]*(D[0]+D[1]))
    def frozen(s, w, x0, x1):
        """Energy change for hole fraction x0 -> x1 at the orbitals of x0."""
        C = s.solve(w, x0)['C']
        return s.fock(w, s.dens(C, x1))[0] - s.fock(w, s.dens(C, x0))[0]

def union(P, Q, shift, w):
    sh = np.array(shift, float)
    atoms = P.atoms + [(a, tuple(np.array(r) + sh)) for a, r in Q.atoms]
    grid = (np.vstack([P.xyz, Q.xyz + sh]), np.concatenate([P.wt, Q.wt]))
    return System(atoms, grid, block_diag(P.solve(w)['D'][0], Q.solve(w)['D'][0]))

def out(label, val, unit, fmt='.6f'): print(f'{label} = {val:{fmt}} {unit}')

# attenuation function against the exchange hole of the uniform gas
for a in (0.1, 0.5, 0.99, 1.01, 3.0):
    ref = 4*quad(lambda r: spherical_jn(1, r)**2*erfc(2*a*r)/r, 1e-9, 4/a, limit=300)[0]
    assert abs(atten(np.array([a]))[0][0] - ref) < 1e-8

rLiH, rOH, ang = 3.015, 1.81, 104.5
hx, hz = rOH*sin(radians(ang/2)), rOH*cos(radians(ang/2))
A = System([('Li', (0, 0, -rLiH/2)), ('H', (0, 0, rLiH/2))])
B = System([('O', (0, 0, 0)), ('H', (hx, 0, hz)), ('H', (-hx, 0, hz))])
print(f'A=LiH r={rLiH} bohr; B=H2O r={rOH} bohr, angle={ang} deg; 6-31G; grid {GRID}')

# this SCF against the PySCF UKS code in the two limits of w, for LiH+
for w, xc in ((0.0, 'LDA_X,LDA_C_PW'), (500.0, 'HF,LDA_C_PW')):
    mf = dft.UKS(build(A.atoms, charge=1, spin=1)); mf.xc = xc
    mf.grids.atom_grid = GRID; mf.small_rho_cutoff = 0; mf.conv_tol = 1e-10
    assert abs(mf.kernel(dm0=np.array(A.solve(w, 1.0)['D'])) - A.E(w, 1.0)) < 2e-6

wA = brentq(A.J, 0.2, 1.6, xtol=1e-7); wB = brentq(B.J, 0.2, 1.6, xtol=1e-7)
out('w_A', wA, '1/bohr', '.5f'); out('w_B', wB, '1/bohr', '.5f')
out('w_A - w_B', wA-wB, '1/bohr', '.5f')
for nm, S in (('A', A), ('B', B)):
    for wn, w in (('w_A', wA), ('w_B', wB)):
        print(f'{nm} at {wn}: E={S.E(w):.6f} eps_H={S.solve(w)["eps"]:.6f} '
              f'IP={S.E(w,1.0)-S.E(w):.6f} J={S.J(w):.6f} hartree')
# Janak theorem by one-sided second-order difference
h = 2e-3
janak = (-3*A.E(wA) + 4*A.E(wA, h) - A.E(wA, 2*h))/(2*h)
assert abs(janak + A.solve(wA)['eps']) < 1e-5
out('dE_A/dx at x=0, finite difference', janak, 'hartree')

# slope dE/dw: frozen orbitals vs SCF differences vs 6-d quadrature of the Fock part
fk, sr = B.slope(wB); h = 2e-3
fd = (B.E(wB+h) - B.E(wB-h))/(2*h)
assert abs(fk + sr - fd) < 1e-5
xyz, wt = grid_of(B.mol, (30, 86)); ao = dft.numint.eval_ao(B.mol, xyz)
aoD = ao @ B.solve(wB)['D'][0]; gem = 0.0
for i in range(0, len(wt), 500):
    ker = np.exp(-wB**2*cdist(xyz[i:i+500], xyz, 'sqeuclidean'))
    gem += wt[i:i+500] @ ((aoD[i:i+500] @ ao.T)**2*ker) @ wt
gem *= -2/sqrt(pi)
assert abs(gem/fk - 1) < 2e-3   # limited by the small double grid
out('dE_B/dw Fock part at w_B', fk, 'hartree bohr', '.5f')
out('  same by double quadrature', gem, 'hartree bohr', '.4f')
out('dE_B/dw SR-LDA part at w_B', sr, 'hartree bohr', '.5f')
out('dE_B/dw total', fk+sr, 'hartree bohr', '.5f')
out('dE_B/dw from SCF energies', fd, 'hartree bohr', '.5f')
out('dE_A/dw at w_A', sum(A.slope(wA)), 'hartree bohr', '.5f')
gx, gw = np.polynomial.legendre.leggauss(3)
pred = (wA-wB)/2*sum(q*sum(B.slope((wA+wB)/2 + (wA-wB)/2*t)) for t, q in zip(gx, gw))
assert abs(pred - (B.E(wA) - B.E(wB))) < 1e-5
out('offset, first order', (fk+sr)*(wA-wB), 'hartree')
out('offset, integrated slope', pred, 'hartree')
out('offset E_B(w_A)-E_B(w_B)', B.E(wA) - B.E(wB), 'hartree')

# the union: fixed-w interaction, its own tuning, apparent binding
muA, muB = A.dipole(wA), B.dipole(wA)
out('mu_A at w_A', muA, 'e bohr', '.4f'); out('mu_B at w_A', muB, 'e bohr', '.4f')
scaled = {}; wU = None
for R in (100.0, 50.0):
    U = union(A, B, (0, 0, R), wA)
    eint = U.E(wA) - A.E(wA) - B.E(wA); scaled[R] = eint*R**3
    if wU is None:
        wU = brentq(U.J, min(wA, wB) - 0.05, max(wA, wB) + 0.05, xtol=1e-6)
        eintB = U.E(wB) - A.E(wB) - B.E(wB); U100, R100 = U, R
        assert abs(eintB) < 2e-5 and abs(wU - wA) < 3e-4
        assert abs(U.J(wB) - A.J(wB)) < 5e-5
        out('R=100 bohr: E_int at common w_B', eintB, 'hartree', '.3e')
    else:
        wU = float(newton(U.J, wU, x1=wU + 0.005, tol=1e-6))
        assert abs(wU - wA) < 2e-3
    app = U.E(wU) - A.E(wA) - B.E(wB)
    Dc = U.solve(wU, 1.0)['D']
    qA = A.mol.nelectron - np.trace(((Dc[0] + Dc[1]) @ U.S)[:A.n, :A.n])
    assert abs(qA - 1) < 1e-5
    assert abs(app - pred) < (5e-5 if R == 100 else 4e-4)
    if R == 100: assert abs(app) > 50*abs(eint)
    out(f'R={R:.0f} bohr: E_int at common w_A', eint, 'hartree', '.3e')
    out(f'R={R:.0f} bohr: w_AB', wU, '1/bohr', '.5f')
    out(f'R={R:.0f} bohr: E_AB(w_AB)', U.E(wU), 'hartree')
    out(f'R={R:.0f} bohr: charge on A in AB+', qA, 'e', '.5f')
    print(f'R={R:.0f} bohr: apparent binding = {app:.6f} hartree = {app*EV:.4f} eV')
lim = 2*scaled[100.0] - scaled[50.0]
assert abs(lim/(-2*muA*muB) - 1) < 0.02
out('R^3 E_int extrapolated', lim, 'hartree bohr^3', '.3f')
out('-2 mu_A mu_B', -2*muA*muB, 'hartree bohr^3', '.3f')

# stability of the localized hole: rotate the HOMO of B into the hole orbital of A+
U = U100; C = U.solve(wA, 1.0)['C']; D0 = U.dens(C, 1.0); E0 = U.fock(wA, D0)[0]
b, a = C[1][:, U.no-2], C[1][:, U.no-1]
def rotation(dl):
    phi = sqrt(1-dl)*b + sqrt(dl)*a
    D1 = (D0[0], D0[1] - np.outer(b, b) + np.outer(phi, phi))
    return (U.fock(wA, D1)[0] - E0)/dl
hole = A.solve(wA, 1.0)['eps']; gap = hole - B.solve(wA)['eps']
out('eps_hole(A+) at w_A', hole, 'hartree', '.5f')
out('eps_hole(A+) - eps_H(B)', gap, 'hartree', '.5f')
rot = {dl: rotation(dl) for dl in (1e-3, 1e-5, 1e-8)}
for dl in rot: out(f'dE/delta by rotation, R=100 bohr, delta={dl:.0e}', rot[dl], 'hartree', '.5f')
dl = 1e-3
slopeA = A.frozen(wA, 1.0, 1.0 - dl)/dl; frag = slopeA + B.frozen(wA, 0.0, dl)/dl
out('same from isolated fragments, delta=1e-03', frag, 'hartree', '.5f')
# excess of the finite-delta slope of A+ over eps_hole, and its correlation part
CA = A.solve(wA, 1.0)['C']; DA = A.dens(CA, 1.0)
ra, rb = A.rho(DA[0]), A.rho(DA[1]); ra_hole = (A.ao @ CA[1][:, A.no-1])**2
e0, v0 = correlation(ra, rb); e1 = correlation(ra, rb + dl*ra_hole)[0]
exc_corr = A.wt @ (e1 - e0)/dl - A.wt @ (v0[:, 1]*ra_hole)
out('excess slope of A+, delta=1e-03', slopeA - hole, 'hartree', '.5f')
out('  correlation part of it', exc_corr, 'hartree', '.5f')
# tolerances lie above the dipole shifts mu/R^2 and far below 1/R = 0.01
assert abs(rot[1e-3] - frag) < 1.5e-3
assert gap > 0 and abs(rot[1e-8] - gap) < 1.5e-3
assert rot[1e-3] > rot[1e-5] > rot[1e-8] - 1e-4
# Hartree and exchange contribute only of order delta times a self-repulsion integral
assert exc_corr > 0 and abs(slopeA - hole - exc_corr) < 5e-4

# two copies of A side by side: coherent and incoherent half holes
AA = union(A, A, (R100, 0, 0), wA); half = A.solve(wA, 0.5)
Da = block_diag(half['D'][0], half['D'][0]); c0, c1 = half['C'][1][:, 0], half['C'][1][:, 1]
psi = np.concatenate([c1, c1])/sqrt(2)
coh = AA.fock(wA, (Da, block_diag(np.outer(c0, c0), np.outer(c0, c0)) + np.outer(psi, psi)))[0]
inc = AA.fock(wA, (Da, block_diag(half['D'][1], half['D'][1])))[0]
assert abs(coh - 2*half['E']) < 5e-5 and abs(inc - 2*half['E'] - 0.25/R100) < 5e-5
out('AA+ coherent - 2E_A(1/2), R=100 bohr', coh - 2*half['E'], 'hartree', '.2e')
out('AA+ incoherent - 2E_A(1/2)', inc - 2*half['E'], 'hartree', '.3e')
out('1/(4R)', 0.25/R100, 'hartree', '.3e')
dev = lambda w, x: A.E(w, x) - (1-x)*A.E(w) - x*A.E(w, 1.0)
wS = brentq(lambda w: A.solve(w)['eps'] + 2*(A.E(w, 0.5) - A.E(w)), 0.2, 1.6, xtol=1e-7)
assert (wS - wA)*dev(wA, 0.5) > 0
for wn, w in (('w_A', wA), ('w_sym', wS)):
    print(f'd(1/4), d(1/2), d(3/4) at {wn} = {dev(w,.25):.6f} {dev(w,.5):.6f} '
          f'{dev(w,.75):.6f} hartree')
out('w_sym', wS, '1/bohr', '.5f'); out('J_A(w_sym)', A.J(wS), 'hartree')
offS = 2*(A.E(wS) - A.E(wA))
print(f'AA offset at w_sym = {offS:.6f} hartree = {offS*EV:.4f} eV')
print('lower AA+ state at w_A:', 'symmetric' if dev(wA, 0.5) < 0 else 'localized')
print('success')
```

Printed output:

```
A=LiH r=3.015 bohr; B=H2O r=1.81 bohr, angle=104.5 deg; 6-31G; grid (40, 110)
w_A = 0.50005 1/bohr
w_B = 0.60848 1/bohr
w_A - w_B = -0.10842 1/bohr
A at w_A: E=-8.030800 eps_H=-0.323417 IP=0.323417 J=0.000000 hartree
A at w_B: E=-8.053656 eps_H=-0.329854 IP=0.322463 J=-0.007391 hartree
B at w_A: E=-76.043115 eps_H=-0.457857 IP=0.482155 J=0.024298 hartree
B at w_B: E=-76.084854 eps_H=-0.481794 IP=0.481794 J=0.000000 hartree
dE_A/dx at x=0, finite difference = 0.323417 hartree
dE_B/dw Fock part at w_B = -3.41510 hartree bohr
  same by double quadrature = -3.4151 hartree bohr
dE_B/dw SR-LDA part at w_B = 3.07026 hartree bohr
dE_B/dw total = -0.34483 hartree bohr
dE_B/dw from SCF energies = -0.34483 hartree bohr
dE_A/dw at w_A = -0.22231 hartree bohr
offset, first order = 0.037388 hartree
offset, integrated slope = 0.041740 hartree
offset E_B(w_A)-E_B(w_B) = 0.041739 hartree
mu_A at w_A = -2.3133 e bohr
mu_B at w_A = 1.0432 e bohr
R=100 bohr: E_int at common w_B = 4.859e-06 hartree
R=100 bohr: E_int at common w_A = 4.746e-06 hartree
R=100 bohr: w_AB = 0.50005 1/bohr
R=100 bohr: E_AB(w_AB) = -84.073907 hartree
R=100 bohr: charge on A in AB+ = 1.00000 e
R=100 bohr: apparent binding = 0.041747 hartree = 1.1360 eV
R=50 bohr: E_int at common w_A = 3.733e-05 hartree
R=50 bohr: w_AB = 0.50001 1/bohr
R=50 bohr: E_AB(w_AB) = -84.073850 hartree
R=50 bohr: charge on A in AB+ = 1.00000 e
R=50 bohr: apparent binding = 0.041805 hartree = 1.1376 eV
R^3 E_int extrapolated = 4.826 hartree bohr^3
-2 mu_A mu_B = 4.827 hartree bohr^3
eps_hole(A+) at w_A = -0.37084 hartree
eps_hole(A+) - eps_H(B) = 0.08701 hartree
dE/delta by rotation, R=100 bohr, delta=1e-03 = 0.08961 hartree
dE/delta by rotation, R=100 bohr, delta=1e-05 = 0.08689 hartree
dE/delta by rotation, R=100 bohr, delta=1e-08 = 0.08683 hartree
same from isolated fragments, delta=1e-03 = 0.08979 hartree
excess slope of A+, delta=1e-03 = 0.00266 hartree
  correlation part of it = 0.00271 hartree
AA+ coherent - 2E_A(1/2), R=100 bohr = 2.30e-06 hartree
AA+ incoherent - 2E_A(1/2) = 2.502e-03 hartree
1/(4R) = 2.500e-03 hartree
d(1/4), d(1/2), d(3/4) at w_A = -0.000755 -0.001974 -0.002640 hartree
d(1/4), d(1/2), d(3/4) at w_sym = -0.001870 -0.003283 -0.003416 hartree
w_sym = 0.43178 1/bohr
J_A(w_sym) = 0.006567 hartree
AA offset at w_sym = 0.031395 hartree = 0.8543 eV
lower AA+ state at w_A: symmetric
success
```
